# Energy-Conserving Particle-in-Cell Forces and the Loss of Momentum Conservation: verification in Python

```python
"""
Result under test: for grid energy W = (1/2) Q.G.Q, with node charges
Q_g = q*sum_p S_g(x_p) + uniform background, the particle force
    F_p = -dW/dx_p = -q * sum_g phi_g * S_g'(x_p),   phi = G Q,
conserves kinetic energy + W in continuous time, but the total force
-dW/d(common shift) is generally not zero.
Symbols: x, v sheet positions and velocities; q, mass areal charge and areal
mass of one sheet; S_g shape function of node g; h cell width; M cells.
Energies are per unit area unless converted to eV per electron.
"""
import numpy as np
from scipy import constants as const

e, me, eps0 = const.e, const.m_e, const.epsilon_0
density = 1e16            # m^-3, rough value for a low-pressure argon bulk
temperature_eV = 3.0      # rough electron temperature
h = 1e-4                  # m
M = 33                    # odd, so that the grid has no unpaired Nyquist mode
per_cell = 20
N = M * per_cell
L = M * h
weight = density * L / N  # electrons per unit area in one sheet
q, mass = -e * weight, me * weight
omega_p = np.sqrt(density * e**2 / (eps0 * me))
v_th = np.sqrt(temperature_eV * e / me)
debye = np.sqrt(eps0 * temperature_eV / (density * e))

identity = np.eye(M)
K = eps0 / h * (2 * identity - np.roll(identity, 1, axis=0)
                - np.roll(identity, -1, axis=0))
G = np.linalg.pinv(K, rcond=1e-10, hermitian=True)


def shape_values(x, shape):
    """Node indices, S_g(x_p) and dS_g/dx at x_p."""
    u = x / h
    if shape == "linear":
        i = np.floor(u).astype(int)
        s = u - i
        one = np.ones_like(s)
        return (np.array([i, i + 1]) % M, np.array([1 - s, s]),
                np.array([-one, one]) / h)
    if shape == "quadratic":
        i = np.floor(u + 0.5).astype(int)
        d = u - i
        return (np.array([i - 1, i, i + 1]) % M,
                np.array([0.5 * (0.5 - d)**2, 0.75 - d**2,
                          0.5 * (0.5 + d)**2]),
                np.array([d - 0.5, -2 * d, d + 0.5]) / h)
    # band-limited trigonometric interpolation
    nodes = np.arange(M)[:, None]
    index = np.broadcast_to(nodes, (M, len(x)))
    S = np.full((M, len(x)), 1.0 / M)
    dS = np.zeros((M, len(x)))
    for n in range(1, M // 2 + 1):
        angle = 2 * np.pi * n * (u[None, :] - nodes) / M
        S += 2 / M * np.cos(angle)
        dS -= 2 / M * (2 * np.pi * n / L) * np.sin(angle)
    return index, S, dS


def node_charge(index, S, count):
    total = np.bincount(index.ravel(), weights=S.ravel(), minlength=M)
    return q * (total - count / M)


def field_energy(x, shape):
    """Energy from Gauss's law alone, without the potential solve."""
    index, S, _ = shape_values(x, shape)
    E = np.cumsum(node_charge(index, S, len(x))) / eps0
    E -= E.mean()
    return 0.5 * eps0 * h * np.sum(E**2)


def force_and_energy(x, shape, scheme="energy"):
    index, S, dS = shape_values(x, shape)
    Q = node_charge(index, S, len(x))
    phi = G @ Q
    if scheme == "energy":
        F = -q * np.sum(phi[index] * dS, axis=0)
    else:  # centred node field, interpolated with the deposition shape
        E = (np.roll(phi, 1) - np.roll(phi, -1)) / (2 * h)
        F = q * np.sum(E[index] * S, axis=0)
    return F, 0.5 * Q @ phi


def integrate(x, v, duration, steps, shape, scheme, samples=150):
    """Velocity Verlet; returns final x, v and sampled energy and mean v."""
    x, v = x.copy(), v.copy()
    dt = duration / steps
    F, W = force_and_energy(x, shape, scheme)
    energy = [0.5 * mass * np.sum(v**2) + W]
    drift = [v.mean()]
    for step in range(1, steps + 1):
        v += 0.5 * dt * F / mass
        x += dt * v
        F, W = force_and_energy(x, shape, scheme)
        v += 0.5 * dt * F / mass
        if step % (steps // samples) == 0:
            energy.append(0.5 * mass * np.sum(v**2) + W)
            drift.append(v.mean())
    return x, v, np.array(energy), np.array(drift)


rng = np.random.default_rng(7)
x0 = rng.uniform(0, L, N)
v0 = rng.normal(0, v_th, N)
v0 -= v0.mean()
per_electron = 1 / (N * weight * e)   # areal energy to eV per electron

# Force formula against finite differences of the Gauss-law energy.
delta = 1e-5 * h
force_error = {}
for shape in ("linear", "quadratic", "bandlimited"):
    F, W = force_and_energy(x0, shape)
    assert abs(W / field_energy(x0, shape) - 1) < 1e-9
    worst = 0.0
    for p in range(20):
        xp, xm = x0.copy(), x0.copy()
        xp[p] += delta
        xm[p] -= delta
        numeric = -(field_energy(xp, shape)
                    - field_energy(xm, shape)) / (2 * delta)
        worst = max(worst, abs(numeric - F[p]))
        if shape == "quadratic" and p == 0:
            first_numeric, first_formula = numeric, F[p]
    force_error[shape] = worst / np.max(np.abs(F))
    assert force_error[shape] < 1e-6

# Total force, common shifts, and the band-limited exception.
F_quad, W_quad = force_and_energy(x0, "quadratic")
total_force = F_quad.sum()
shift_force = -(field_energy(x0 + delta, "quadratic")
                - field_energy(x0 - delta, "quadratic")) / (2 * delta)
assert abs(shift_force - total_force) < 1e-4 * np.max(np.abs(F_quad))
assert abs(field_energy(x0 + h, "quadratic") / W_quad - 1) < 1e-9
half_shift = field_energy(x0 + h / 2, "quadratic") - W_quad
assert abs(half_shift) > 1e-6 * W_quad
F_band, W_band = force_and_energy(x0, "bandlimited")
band_total = abs(F_band.sum()) / np.max(np.abs(F_band))
assert band_total < 1e-9
assert abs(field_energy(x0 + 0.37 * h, "bandlimited") / W_band - 1) < 1e-9

# Alias sum for the total force of the quadratic shape.
n = np.arange(-(M // 2), M // 2 + 1)
k = 2 * np.pi * n[n != 0] / L
k_grid = 2 * np.pi / h
Qk = np.zeros(len(k), complex)
alias_slope = np.zeros(len(k), complex)
for m_alias in range(-400, 401):
    kappa = k + m_alias * k_grid
    A = (q * np.sinc(kappa * h / (2 * np.pi))**3
         * np.exp(-1j * np.outer(kappa, x0)).sum(axis=1))
    Qk += A
    alias_slope += -1j * m_alias * k_grid * A
K_k = 4 * eps0 * np.sin(k * h / 2)**2 / h
alias_force = -np.sum(np.real(np.conj(Qk) * alias_slope) / K_k) / M
# tolerance: the alias series is cut at 400 terms on either side
assert abs(alias_force - total_force) < 0.02 * abs(total_force)

# One sheet alone: well inside a cell, and reversal of its momentum.
for s in (0.1, 0.3, 0.5, 0.8):
    F_one, _ = force_and_energy(np.array([(5 + s) * h]), "linear")
    expected = q**2 / (2 * eps0) * (1 - 1 / M) * (1 - 2 * s)
    assert abs(F_one[0] - expected) < 1e-9 * q**2 / eps0
barrier = q**2 * h * (1 - 1 / M) / (8 * eps0)
barrier_grid = (field_energy(np.array([5 * h]), "linear")
                - field_energy(np.array([5.5 * h]), "linear"))
assert abs(barrier_grid / barrier - 1) < 1e-9
omega_self = omega_p * np.sqrt((1 - 1 / M) / per_cell)
v_slow = np.sqrt(barrier / mass)   # kinetic energy = half the barrier
x_end, v_end, H_one, _ = integrate(
    np.array([5.5 * h]), np.array([v_slow]), np.pi / omega_self, 3000,
    "linear", "energy")
assert abs(v_end[0] / v_slow + 1) < 1e-4
assert abs(x_end[0] / h - 5.5) < 1e-4
assert np.max(np.abs(H_one / H_one[0] - 1)) < 1e-4

# Many sheets: shrink the time step and see which errors survive.
duration = 2 * 2 * np.pi / omega_p
coarse, fine = 600, 9600
results = {}
for name, shape, scheme in (("EC linear", "linear", "energy"),
                            ("EC quadratic", "quadratic", "energy"),
                            ("MC quadratic", "quadratic", "momentum")):
    row = []
    for steps in (coarse, fine):
        _, _, H, drift = integrate(x0, v0, duration, steps, shape, scheme)
        row.append((np.max(np.abs(H - H[0])) * per_electron, drift))
    results[name] = row


def energy_errors(name):
    return results[name][0][0], results[name][1][0]


def drift_change(name):
    a, b = results[name][0][1], results[name][1][1]
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


lin_c, lin_f = energy_errors("EC linear")
quad_c, quad_f = energy_errors("EC quadratic")
mc_c, mc_f = energy_errors("MC quadratic")
assert lin_c / lin_f > 3        # force jumps: roughly first order, scattered
assert quad_c / quad_f > 100    # continuous force: second order
assert abs(mc_c / mc_f - 1) < 0.1 and mc_f > 20 * quad_f
assert drift_change("EC quadratic") < 0.1
assert drift_change("EC linear") < 0.3
for name in ("EC linear", "EC quadratic"):
    assert np.max(np.abs(results[name][1][1])) > 1e-6 * v_th
assert np.max(np.abs(results["MC quadratic"][1][1])) < 1e-9 * v_th

# Sizes of neglected effects, from rough discharge parameters.
pressure_mTorr, gas_T, cross_section, gap = 10.0, 300.0, 1e-19, 0.03
rf_frequency = 13.56e6
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
mean_speed = np.sqrt(8 / np.pi) * v_th
collisions = gas_density * cross_section * mean_speed * duration
ion_mass = 39.95 * const.atomic_mass
ion_phase = omega_p * np.sqrt(me / ion_mass) * duration

print(f"electron density: {density*1e-6:.3e} cm^-3")
print(f"electron temperature: {temperature_eV:.1f} eV")
print(f"cell width: {h*1e3:.3f} mm; cells: {M}; box: {L*1e3:.2f} mm")
print(f"sheets: {N}; sheets per cell: {per_cell}")
print(f"electrons per sheet area: {weight*1e-4:.3e} cm^-2")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"plasma angular frequency: {omega_p:.4e} rad/s")
print(f"thermal speed sqrt(T/m): {v_th*1e-3:.2f} km/s")
print(f"run time: {duration*1e9:.4f} ns")
print(f"time steps: {duration/coarse*1e12:.4f} and "
      f"{duration/fine*1e12:.4f} ps")
print("-- static tests, quadratic shape unless named --")
unit = 1 / (weight * e) * 1e-2   # areal force to eV/cm per electron
print(f"force on sheet 0, formula: {first_formula*unit:.6f} eV/cm")
print(f"force on sheet 0, difference: {first_numeric*unit:.6f} eV/cm")
for shape, err in force_error.items():
    print(f"worst force error / max force, {shape}: {err:.1e}")
print(f"initial grid energy: {W_quad*per_electron:.5f} eV/electron")
print(f"energy change, half-cell shift: "
      f"{half_shift*per_electron:.3e} eV/electron")
print(f"sum of sheet forces: {total_force*unit:.5f} eV/cm")
print(f"same from common shift: {shift_force*unit:.5f} eV/cm")
print(f"same from alias sum: {alias_force*unit:.5f} eV/cm")
print(f"band-limited |sum F| / max |F|: {band_total:.1e}")
print("-- one sheet alone, linear shape --")
print(f"well depth: {barrier/(weight*e)*1e3:.4f} meV/electron")
print(f"well frequency / plasma frequency: {omega_self/omega_p:.5f}")
print(f"launch speed: {v_slow*1e-3:.4f} km/s")
print(f"velocity after half a period: {v_end[0]*1e-3:.4f} km/s")
print("-- many sheets, one random state, sampled maxima: EC energy-, MC momentum-conserving --")
for name in results:
    c, f = energy_errors(name)
    d = np.max(np.abs(results[name][1][1]))
    print(f"{name}: max energy error, coarse: {c:.3e} eV/electron")
    print(f"{name}: max energy error, fine: {f:.3e} eV/electron")
    print(f"{name}: energy error ratio coarse/fine: {c/f:.2f}")
    print(f"{name}: max mean velocity, fine: {d:.3e} m/s")
    print(f"{name}: same / thermal speed: {d/v_th:.2e}")
for name in ("EC linear", "EC quadratic"):
    print(f"{name}: drift change coarse to fine: "
          f"{100*drift_change(name):.3f} %")
print("-- neglected effects over the run, rough inputs --")
print(f"gas: {pressure_mTorr:.0f} mTorr, {gas_T:.0f} K; "
      f"cross section {cross_section*1e4:.0e} cm^2")
print(f"gas collisions per electron: {collisions:.4f}")
print(f"ion plasma frequency x run time: {ion_phase:.4f} rad")
print(f"path length at mean speed / {gap*1e3:.0f} mm gap: "
      f"{mean_speed*duration/gap:.4f}")
print(f"run time / {rf_frequency*1e-6:.2f} MHz period: "
      f"{duration*rf_frequency:.4f}")
print(f"magnetic/electric force scale (v/c)^2: {(v_th/const.c)**2:.2e}")
print("all good")
```

Running it gives:

```
electron density: 1.000e+10 cm^-3
electron temperature: 3.0 eV
cell width: 0.100 mm; cells: 33; box: 3.30 mm
sheets: 660; sheets per cell: 20
electrons per sheet area: 5.000e+06 cm^-2
Debye length: 0.1288 mm
plasma angular frequency: 5.6415e+09 rad/s
thermal speed sqrt(T/m): 726.39 km/s
run time: 2.2275 ns
time steps: 3.7125 and 0.2320 ps
-- static tests, quadratic shape unless named --
force on sheet 0, formula: -61.488591 eV/cm
force on sheet 0, difference: -61.488591 eV/cm
worst force error / max force, linear: 4.3e-10
worst force error / max force, quadratic: 1.8e-09
worst force error / max force, bandlimited: 6.2e-09
initial grid energy: 0.07337 eV/electron
energy change, half-cell shift: -2.337e-04 eV/electron
sum of sheet forces: 73.62563 eV/cm
same from common shift: 73.62563 eV/cm
same from alias sum: 73.62814 eV/cm
band-limited |sum F| / max |F|: 3.5e-14
-- one sheet alone, linear shape --
well depth: 10.9667 meV/electron
well frequency / plasma frequency: 0.22019
launch speed: 43.9187 km/s
velocity after half a period: -43.9187 km/s
-- many sheets, one random state, sampled maxima: EC energy-, MC momentum-conserving --
EC linear: max energy error, coarse: 2.138e-04 eV/electron
EC linear: max energy error, fine: 3.586e-05 eV/electron
EC linear: energy error ratio coarse/fine: 5.96
EC linear: max mean velocity, fine: 4.766e+03 m/s
EC linear: same / thermal speed: 6.56e-03
EC quadratic: max energy error, coarse: 5.732e-06 eV/electron
EC quadratic: max energy error, fine: 2.926e-08 eV/electron
EC quadratic: energy error ratio coarse/fine: 195.91
EC quadratic: max mean velocity, fine: 3.824e+02 m/s
EC quadratic: same / thermal speed: 5.26e-04
MC quadratic: max energy error, coarse: 1.757e-03 eV/electron
MC quadratic: max energy error, fine: 1.754e-03 eV/electron
MC quadratic: energy error ratio coarse/fine: 1.00
MC quadratic: max mean velocity, fine: 7.239e-10 m/s
MC quadratic: same / thermal speed: 9.97e-16
EC linear: drift change coarse to fine: 4.859 %
EC quadratic: drift change coarse to fine: 0.095 %
-- neglected effects over the run, rough inputs --
gas: 10 mTorr, 300 K; cross section 1e-15 cm^2
gas collisions per electron: 0.0831
ion plasma frequency x run time: 0.0466 rad
path length at mean speed / 30 mm gap: 0.0861
run time / 13.56 MHz period: 0.0302
magnetic/electric force scale (v/c)^2: 5.87e-06
all good
```
